# Interface resistance from electron-phonon nonequilibrium in a metal, derived two ways: verification in Python

```python
"""Electron-phonon nonequilibrium resistance at a metal-insulator interface.

Result under test: if the metal is much thicker than ell and only phonons
cross the interface, the interface resistance is
    R = 1/h_p + R_ep,   R_ep = (k_e/(k_e+k_p))**1.5 / sqrt(g*k_p),
which tends to 1/h_p + 1/sqrt(g*k_p) for k_e >> k_p.
Symbols (SI units):
  k_e, k_p : electron and phonon thermal conductivities of the metal
  g        : electron-phonon coupling per volume and kelvin
  h_e, h_p : interface conductances from metal electrons and from metal
             phonons to the insulator surface
  ell      : electron-phonon coupling length
The metal occupies -L < x < 0. Its far face holds both carriers at one
temperature. The insulator surface is the zero of temperature.
Reference side: direct numerical solution of the two-temperature equations.
"""
import numpy as np
from scipy.linalg import solveh_banded


def solve_film(k_e, k_p, g, length, h_e, h_p, cells=4000):
    """Finite-volume solution for 1 K across film and interface.

    Unknowns alternate: electron, phonon, electron, phonon, ...
    The far-face temperatures are known and enter the right-hand side, so
    the matrix is symmetric positive definite and needs no pivoting.
    Returns positions, electron and phonon temperatures, and total flux.
    """
    dx = length / cells
    size = 2 * cells
    band = np.zeros((3, size))      # upper part: band[2 + row - column, column]
    rhs = np.zeros(size)
    for c, k, h in ((0, k_e, h_e), (1, k_p, h_p)):
        band[2, c::2] = 2 * k / dx + g * dx
        band[2, size - 2 + c] = k / dx + g * dx / 2 + h
        band[0, 2 + c::2] = -k / dx
        rhs[c] = k / dx             # neighbour at the far face is at 1 K
    band[1, 1::2] = -g * dx
    band[1, size - 1] = -g * dx / 2  # half cell at the interface
    solution = solveh_banded(band, rhs)
    t_e = np.concatenate(([1.0], solution[0::2]))
    t_p = np.concatenate(([1.0], solution[1::2]))
    flux = h_e * t_e[-1] + h_p * t_p[-1]
    # Energy conservation guards against loss of accuracy in the solver
    flux_in = (k_e * (t_e[0] - t_e[1]) + k_p * (t_p[0] - t_p[1])) / dx
    assert abs(flux_in / flux - 1) < 1e-5
    return np.linspace(-length, 0.0, cells + 1), t_e, t_p, flux


def coupling_length(k_e, k_p, g):
    return np.sqrt(k_e * k_p / (g * (k_e + k_p)))


def r_ep_formula(k_e, k_p, g):
    return (k_e / (k_e + k_p))**1.5 / np.sqrt(g * k_p)


def r_ep_numeric(k_e, k_p, g, length, h_p):
    """Total resistance minus ordinary metal and phonon interface parts."""
    flux = solve_film(k_e, k_p, g, length, 0.0, h_p)[3]
    return 1 / flux - length / (k_e + k_p) - 1 / h_p


def h_two_channels(k_e, k_p, g, h_e, h_p):
    """Interface conductance when electrons cross as well."""
    k = k_e + k_p
    mismatch = h_p / k_p - h_e / k_e
    denominator = (1 / coupling_length(k_e, k_p, g)
                   + k_e * h_p / (k * k_p) + k_p * h_e / (k * k_e))
    return h_e + h_p - k_e * k_p / k * mismatch**2 / denominator


def h_numeric(k_e, k_p, g, length, h_e, h_p):
    flux = solve_film(k_e, k_p, g, length, h_e, h_p)[3]
    return 1 / (1 / flux - length / (k_e + k_p))


# Model parameters
k_e, k_p, g = 200.0, 10.0, 1e17
h_p, q, thick = 2e8, 1e9, 200e-9
k = k_e + k_p
ell = coupling_length(k_e, k_p, g)
r_ep = r_ep_formula(k_e, k_p, g)
r_simple = 1 / np.sqrt(g * k_p)

print("INPUTS")
print(f"k_e = {k_e:.0f} W/(m K), k_p = {k_p:.0f} W/(m K)")
print(f"g = {g:.1e} W/(m^3 K)")
print(f"h_p = {h_p/1e6:.0f} MW/(m^2 K), q = {q/1e9:.1f} GW/m^2")

# Profiles and energy transfer in a thick film, scaled to the flux q
x, t_e, t_p, flux = solve_film(k_e, k_p, g, thick, 0.0, h_p)
t_e, t_p = t_e * q / flux, t_p * q / flux
theta0 = q * ell / k_p
theta = theta0 * np.exp(x / ell)
t_mean = q / h_p + q * r_ep - q * x / k
# The far face is at finite distance, leaving an exponentially small remainder
error_e = np.max(np.abs(t_e - t_mean - k_p / k * theta))
error_p = np.max(np.abs(t_p - t_mean + k_e / k * theta))
assert max(error_e, error_p) < 1e-4
exchange = g * (t_e - t_p)
transfer = np.sum((exchange[1:] + exchange[:-1]) / 2 * np.diff(x))
assert abs(transfer / (q * k_e / k) - 1) < 1e-4
r_num = r_ep_numeric(k_e, k_p, g, thick, h_p)
assert abs(r_num / r_ep - 1) < 1e-4

print("THICK METAL, PHONONS ONLY CROSS")
print(f"coupling length ell = {ell*1e9:.3f} nm")
print(f"T_e(0)-T_p(0): formula {theta0:.4f} K, "
      f"numerical {t_e[-1]-t_p[-1]:.4f} K")
print(f"extra drop T_m(0)-T_p(0) = {q*r_ep:.4f} K")
print(f"phonon interface drop q/h_p = {q/h_p:.4f} K")
print(f"heat passed to phonons / q: formula {k_e/k:.4f}, "
      f"numerical {transfer/q:.4f}")
print(f"R_ep formula   = {r_ep*1e9:.4f} m^2 K/GW")
print(f"R_ep numerical = {r_num*1e9:.4f} m^2 K/GW")
print(f"1/sqrt(g k_p)  = {r_simple*1e9:.4f} m^2 K/GW")
print(f"1/R_ep = {1/r_ep/1e6:.1f} MW/(m^2 K)")
print(f"total R = {(1/h_p+r_ep)*1e9:.4f} m^2 K/GW")
print(f"total h = {1/(1/h_p+r_ep)/1e6:.2f} MW/(m^2 K)")

# Dependence on the conductivity ratio and on the coupling strength
print("R_ep*sqrt(g k_p) VERSUS k_e/k_p (k_p fixed)")
for ratio in (0.1, 1.0, 5.0, 20.0, 1000.0):
    numeric = r_ep_numeric(ratio * k_p, k_p, g, thick, h_p)
    formula = r_ep_formula(ratio * k_p, k_p, g)
    assert abs(numeric / formula - 1) < 2e-4
    print(f"ratio {ratio:6.1f}: numerical {numeric/r_simple:.4f}, "
          f"formula {formula/r_simple:.4f}")
# The last case is deep in the limit and tests the first correction
slope = (1 - numeric / r_simple) * ratio
assert abs(slope - 1.5) < 0.01
print(f"first correction coefficient, numerical = {slope:.3f}")
for g_test, kp_test in ((4e17, 10.0), (1e17, 3.0), (3e17, 25.0)):
    numeric = r_ep_numeric(k_e, kp_test, g_test, thick, h_p)
    assert abs(numeric / r_ep_formula(k_e, kp_test, g_test) - 1) < 2e-4
# The extra resistance must not depend on the phonon interface conductance
for h_test in (2e7, 2e9):
    assert abs(r_ep_numeric(k_e, k_p, g, thick, h_test) / r_ep - 1) < 1e-4

# Films comparable with the coupling length
print("FINITE FILMS, FAR FACE EQUILIBRATED: R_ep in m^2 K/GW")
for length in (5e-9, 10e-9, 20e-9, 50e-9):
    numeric = r_ep_numeric(k_e, k_p, g, length, h_p)
    formula = r_ep * np.tanh(length / ell)
    assert abs(numeric / formula - 1) < 1e-4
    print(f"L = {length*1e9:4.0f} nm: numerical {numeric*1e9:.4f}, "
          f"formula {formula*1e9:.4f}")

# Electrons cross as well
h_e = 1e8
h_num = h_numeric(k_e, k_p, g, thick, h_e, h_p)
h_formula = h_two_channels(k_e, k_p, g, h_e, h_p)
h_parallel = h_e + 1 / (1 / h_p + r_ep)
assert abs(h_num / h_formula - 1) < 1e-4
for he_test in (1e7, 1e9, 1e10):
    numeric = h_numeric(k_e, k_p, g, thick, he_test, h_p)
    formula = h_two_channels(k_e, k_p, g, he_test, h_p)
    assert abs(numeric / formula - 1) < 1e-4
# With very conductive electrons the parallel picture must be recovered
ke_big = 1000 * k_p
limit_num = h_numeric(ke_big, k_p, g, thick, h_e, h_p)
limit_parallel = h_e + 1 / (1 / h_p + 1 / np.sqrt(g * k_p))
assert abs(limit_num / limit_parallel - 1) < 1e-3
# Matched channels leave no temperature difference between the carriers
h_match = h_p * k_e / k_p
_, te_match, tp_match, _ = solve_film(k_e, k_p, g, thick, h_match, h_p)
assert np.max(np.abs(te_match - tp_match)) < 1e-7

print("ELECTRONS CROSS AS WELL")
print(f"h_e = {h_e/1e6:.0f} MW/(m^2 K)")
print(f"h numerical = {h_num/1e6:.2f} MW/(m^2 K)")
print(f"h formula   = {h_formula/1e6:.2f} MW/(m^2 K)")
print(f"h_e + series branch = {h_parallel/1e6:.2f} MW/(m^2 K)")
print(f"h_e for no nonequilibrium = {h_match/1e6:.0f} MW/(m^2 K)")

print("all assertions hold")
```

Printed output:

```
INPUTS
k_e = 200 W/(m K), k_p = 10 W/(m K)
g = 1.0e+17 W/(m^3 K)
h_p = 200 MW/(m^2 K), q = 1.0 GW/m^2
THICK METAL, PHONONS ONLY CROSS
coupling length ell = 9.759 nm
T_e(0)-T_p(0): formula 0.9759 K, numerical 0.9759 K
extra drop T_m(0)-T_p(0) = 0.9294 K
phonon interface drop q/h_p = 5.0000 K
heat passed to phonons / q: formula 0.9524, numerical 0.9524
R_ep formula   = 0.9294 m^2 K/GW
R_ep numerical = 0.9294 m^2 K/GW
1/sqrt(g k_p)  = 1.0000 m^2 K/GW
1/R_ep = 1075.9 MW/(m^2 K)
total R = 5.9294 m^2 K/GW
total h = 168.65 MW/(m^2 K)
R_ep*sqrt(g k_p) VERSUS k_e/k_p (k_p fixed)
ratio    0.1: numerical 0.0274, formula 0.0274
ratio    1.0: numerical 0.3536, formula 0.3536
ratio    5.0: numerical 0.7607, formula 0.7607
ratio   20.0: numerical 0.9294, formula 0.9294
ratio 1000.0: numerical 0.9985, formula 0.9985
first correction coefficient, numerical = 1.501
FINITE FILMS, FAR FACE EQUILIBRATED: R_ep in m^2 K/GW
L =    5 nm: numerical 0.4385, formula 0.4385
L =   10 nm: numerical 0.7173, formula 0.7173
L =   20 nm: numerical 0.8991, formula 0.8991
L =   50 nm: numerical 0.9294, formula 0.9294
ELECTRONS CROSS AS WELL
h_e = 100 MW/(m^2 K)
h numerical = 270.20 MW/(m^2 K)
h formula   = 270.20 MW/(m^2 K)
h_e + series branch = 268.65 MW/(m^2 K)
h_e for no nonequilibrium = 4000 MW/(m^2 K)
all assertions hold
```
